# Voltage cost of replacing a rear mirror by an absorbing substrate: verification in Python

```python
"""
Result under test: for an optically thick, radiatively limited solar or
thermophotovoltaic cell of index n, replacing a perfect rear mirror by an
index-matched absorbing substrate lowers the open-circuit voltage by
    dV = (k T / q) ln(1 + n^2).
Symbols: n index, T cell temperature (K), Eg gap (eV), V voltage (V),
tau = absorption coefficient * thickness, mu = cosine of internal angle.
Photon losses are in units of the flux of a black surface into vacuum.
Current densities are in A/cm^2, lengths in cm, energies in eV.
Material parameters are rough values in the regime of InGaAs on InP.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.optimize import brentq

q = sc.e
kB = sc.k / sc.e
h_eV = sc.h / sc.e
PREF = q * 2 * np.pi / (h_eV**3 * sc.c**2) / 1e4  # A/cm^2/eV^3

n = 3.5
T = 300.0
Vt = kB * T
Eg = 0.74
T_emitter = 1500.0
L = 3e-4
mu_c = np.sqrt(1 - 1 / n**2)
ideal = Vt * np.log(1 + n**2)


def gauss(a, b, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


# ---------- angular integrals of the photon losses ----------
MU_IN, W_IN = gauss(mu_c, 1, 40)
MU_OUT, W_OUT = gauss(0, mu_c, 100)


def cone_loss(path, mu, weight):
    path = np.atleast_1d(path)
    absorbed = -np.expm1(-path[:, None] / mu[None, :])
    return 2 * n**2 * absorbed @ (mu * weight)


def losses(tau):
    """front with mirror, front with substrate, rear with substrate"""
    tau = np.atleast_1d(tau)
    front_m = cone_loss(2 * tau, MU_IN, W_IN)
    front_s = cone_loss(tau, MU_IN, W_IN)
    rear_s = front_s + cone_loss(2 * tau, MU_OUT, W_OUT)
    return front_m, front_s, rear_s


# ---------- Monte Carlo: emission, reabsorption, reflection ----------
rng = np.random.default_rng(12345)
N_PHOTON = 4_000_000


def trace(tau, reflectance):
    """Return (front loss, error), (rear loss, error)."""
    z = tau * rng.random(N_PHOTON)
    mu = 2 * rng.random(N_PHOTON) - 1
    s = rng.exponential(size=N_PHOTON)
    front = rear = 0
    while z.size:
        dist = np.where(mu > 0, tau - z, z) / np.abs(mu)
        alive = s > dist
        mu, s = mu[alive], s[alive] - dist[alive]
        down = mu > 0
        out_f = (~down) & (np.abs(mu) > mu_c)
        out_r = down & (rng.random(mu.size) >= reflectance)
        front += int(out_f.sum())
        rear += int(out_r.sum())
        stay = ~(out_f | out_r)
        z = np.where(down, tau, 0.0)[stay]
        mu, s = -mu[stay], s[stay]
    unit = 4 * n**2 * tau / N_PHOTON
    return ((front * unit, np.sqrt(front) * unit),
            (rear * unit, np.sqrt(rear) * unit))


for tau_test in (1.0, 8.0):
    fm, fs, rs = [x[0] for x in losses(tau_test)]
    mc_m = trace(tau_test, 1.0)
    mc_s = trace(tau_test, 0.0)
    assert mc_m[1][0] == 0
    for value, (mean, err) in ((fm, mc_m[0]), (fs, mc_s[0]),
                               (rs, mc_s[1])):
        assert abs(value - mean) < 4.5 * err
mc_total = mc_s[0][0] + mc_s[1][0]
mc_penalty = Vt * np.log(mc_total / mc_m[0][0])
mc_error = Vt * np.hypot(mc_m[0][1] / mc_m[0][0],
                         np.hypot(mc_s[0][1], mc_s[1][1]) / mc_total)
assert abs(mc_penalty - ideal) < 4.5 * mc_error

R_mirror = 0.95
g_mirror95 = 1 + (1 - R_mirror) * n**2
mc_95 = trace(8.0, R_mirror)
err_95 = np.hypot(mc_95[0][1], mc_95[1][1])
assert abs(mc_95[0][0] + mc_95[1][0] - g_mirror95) < 4.5 * err_95

# ---------- photon currents and open-circuit balances ----------
X_E, W_E = gauss(0, 50, 240)


def photon_current(gap, temp, volt=0.0):
    kt = kB * temp
    energy = gap + kt * X_E
    return PREF * kt * np.sum(W_E * energy**2
                              / np.expm1((energy - volt) / kt))


def solve_voc(jsc, weight, gap=Eg, temp=T, extra=lambda v: 0.0):
    dark = photon_current(gap, temp)

    def balance(v):
        emitted = photon_current(gap, temp, v) - dark
        return weight * emitted + extra(v) - jsc
    return brentq(balance, 0.05, gap - 0.02, xtol=1e-12)


def penalty_bose(gap, temp, hot):
    jsc = photon_current(gap, hot)
    return (solve_voc(jsc, 1, gap, temp)
            - solve_voc(jsc, 1 + n**2, gap, temp))


J0 = PREF * Vt * (Eg**2 + 2 * Eg * Vt + 2 * Vt**2) * np.exp(-Eg / Vt)
assert abs(photon_current(Eg, T) / J0 - 1) < 1e-9
Jsc = photon_current(Eg, T_emitter)
V_m = Vt * np.log(1 + Jsc / J0)
V_s = Vt * np.log(1 + Jsc / (J0 * (1 + n**2)))
Vb_m = solve_voc(Jsc, 1)
Vb_s = solve_voc(Jsc, 1 + n**2)
# Bose occupation shifts the bright example by a fraction of a millivolt
assert abs(Vb_m - Vb_s - ideal) < 5e-4
pen_gap = penalty_bose(1.1, T, 1500.0)
pen_hot = penalty_bose(Eg, T, 1000.0)
assert abs(pen_gap - ideal) < 5e-5
assert abs(pen_hot - ideal) < 5e-5
pen_330 = penalty_bose(Eg, 330.0, T_emitter)

# loss with the same exponential law as emission, efficiency eta
eta = 0.1


def diode_loss(v):
    return (1 / eta - 1) * J0 * np.expm1(v / Vt)


pen_eta = Vt * np.log(1 + eta * n**2)
num_eta = (solve_voc(Jsc, 1, extra=diode_loss)
           - solve_voc(Jsc, 1 + n**2, extra=diode_loss))
assert abs(num_eta - pen_eta) < 5e-5

# ---------- finite absorption, square-root edge ----------
alpha_ref = 1e4   # 1/cm at 0.1 eV above the gap, rough
Y, W_Y = gauss(0, 7, 240)


def finite_penalty(thickness):
    def currents(temp):
        kt = kB * temp
        energy = Eg + kt * Y**2
        alpha = alpha_ref * np.sqrt((energy - Eg) / 0.1)
        fm, fs, rs = losses(alpha * thickness)
        spec = PREF * 2 * kt * Y * W_Y * energy**2
        spec = spec / np.expm1(energy / kt)
        return spec @ fm, spec @ fs, spec @ (fs + rs)
    hot, cold = currents(T_emitter), currents(T)
    pen = Vt * np.log(hot[0] / cold[0] * cold[2] / hot[1])
    return pen, hot[0], hot[1]


pen_L, jsc_Lm, jsc_Ls = finite_penalty(L)
pen_half = finite_penalty(L / 2)[0]
assert abs(finite_penalty(100 * L)[0] - ideal) < 1e-4
tau_kT = alpha_ref * np.sqrt(Vt / 0.1) * L


# ---------- Fresnel averages over a Lambertian hemisphere ----------
def hemisphere_T(n1, n2):
    low = np.sqrt(max(0.0, 1 - (n2 / n1)**2))
    m1, w = gauss(low, 1, 400)
    m2 = np.sqrt(1 - (n1 / n2)**2 * (1 - m1**2))
    rs = (n1 * m1 - n2 * m2) / (n1 * m1 + n2 * m2)
    rp = (n2 * m1 - n1 * m2) / (n2 * m1 + n1 * m2)
    return np.sum(2 * m1 * w * (1 - 0.5 * (rs**2 + rp**2)))


n_InP = 3.2
T_front = hemisphere_T(1.0, n)
T_rear = hemisphere_T(n_InP, n)
assert abs(n**2 * hemisphere_T(n, 1.0) / T_front - 1) < 1e-4
assert abs(n**2 * hemisphere_T(n, n_InP)
           / (n_InP**2 * T_rear) - 1) < 1e-4
pen_InP = Vt * np.log(1 + n_InP**2 * T_rear)
pen_bare = Vt * np.log(1 + n**2 / T_front)
pen_95 = Vt * np.log((1 + n**2) / g_mirror95)

# ---------- carriers and nonradiative loss ----------
Nc, Nv = 2e17, 8e18            # 1/cm^3, rough
C_auger, life = 1e-28, 1e-5    # cm^6/s and s, rough
mob_e, mob_h = 8000.0, 200.0   # cm^2/(V s), rough
Y_F, W_F = gauss(0, 9, 160)


def fermi_half(eta_f):
    occ = 1 / (1 + np.exp(Y_F**2 - eta_f))
    return 4 / np.sqrt(np.pi) * np.sum(W_F * Y_F**2 * occ)


for e_test in (-6.0, 0.0, 2.0):
    ref = -mp.re(mp.polylog(mp.mpf(3) / 2, -mp.exp(e_test)))
    assert abs(fermi_half(e_test) / float(ref) - 1) < 1e-8


def carriers(v):
    """Neutral undoped absorber: density and band-edge inversion factor."""
    total = (v - Eg) / Vt

    def neutral(e):
        return np.log(Nc * fermi_half(e) / (Nv * fermi_half(total - e)))
    e = brentq(neutral, total / 2 - 10, total / 2 + 10)
    fe = 1 / (1 + np.exp(-e))
    fh = 1 / (1 + np.exp(e - total))
    return Nc * fermi_half(e), 1 - fe - fh


def auger_current(v):
    return q * L * C_auger * carriers(v)[0]**3


def defect_current(v):
    return q * L * carriers(v)[0] / life


def real_loss(v):
    return auger_current(v) + defect_current(v)


Vr_m = solve_voc(Jsc, 1, extra=real_loss)
Vr_s = solve_voc(Jsc, 1 + n**2, extra=real_loss)
assert 0 < Vr_m - Vr_s < Vb_m - Vb_s
dens_rad, inv_rad = carriers(Vb_m)
dens_real, inv_real = carriers(Vr_m)
drop = Jsc * L / (q * dens_rad) * (1 / mob_e + 1 / mob_h)


def show(label, value, unit="", fmt=".2f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Index of cell", n)
show("Cell temperature", T, "K", ".0f")
show("Thermal voltage kT/q", 1e3 * Vt, "mV", ".3f")
show("Gap", Eg, "eV")
show("Emitter temperature", T_emitter, "K", ".0f")
show("Absorber thickness", L * 1e4, "um", ".1f")
show("Escape-cone half angle", np.degrees(np.arccos(mu_c)), "deg")
show("Thick-cell loss ratio 1+n^2", 1 + n**2)
show("IDEAL PENALTY", 1e3 * ideal, "mV")
show("Monte Carlo front loss, mirror, tau=8", mc_m[0][0], "", ".3f")
show("Monte Carlo total loss, substrate, tau=8", mc_total, "", ".3f")
show("Monte Carlo penalty, tau=8", 1e3 * mc_penalty, "mV")
show("Monte Carlo standard error", 1e3 * mc_error, "mV")
show("Photocurrent density", Jsc, "A/cm2", ".3f")
show("Dark emission current J0, mirror", J0, "A/cm2", ".3e")
show("Dark emission current, substrate", J0 * (1 + n**2),
     "A/cm2", ".3e")
show("Voc mirror, Boltzmann", 1e3 * V_m, "mV")
show("Voc substrate, Boltzmann", 1e3 * V_s, "mV")
show("Relative voltage loss", 100 * ideal / V_m, "%", ".1f")
show("Voc mirror, Bose", 1e3 * Vb_m, "mV")
show("Voc substrate, Bose", 1e3 * Vb_s, "mV")
show("Penalty, Bose", 1e3 * (Vb_m - Vb_s), "mV")
show("Penalty, Bose, gap 1.1 eV", 1e3 * pen_gap, "mV")
show("Penalty, Bose, emitter 1000 K", 1e3 * pen_hot, "mV")
show("Penalty, Bose, cell 330 K", 1e3 * pen_330, "mV")
show("Penalty at mirror-cell efficiency 0.1", 1e3 * pen_eta, "mV")
show("Absorption coefficient 0.1 eV above gap", alpha_ref, "1/cm", ".0f")
show("Optical thickness kT above gap", tau_kT)
show("Finite-cell photocurrent, mirror", jsc_Lm, "A/cm2", ".3f")
show("Finite-cell photocurrent, substrate", jsc_Ls, "A/cm2", ".3f")
show("Penalty, finite absorption", 1e3 * pen_L, "mV")
show("Penalty, absorption halved", 1e3 * pen_half, "mV")
show("Substrate index, InP-like", n_InP)
show("Penalty, InP-like index step", 1e3 * pen_InP, "mV")
show("Bare-front hemispherical transmittance", T_front, "", ".3f")
show("Penalty, bare front", 1e3 * pen_bare, "mV")
show("Loss factor of 95% mirror cell", g_mirror95, "", ".4f")
show("Penalty relative to 95% mirror", 1e3 * pen_95, "mV")
show("Conduction-band density of states", Nc, "1/cm3", ".1e")
show("Valence-band density of states", Nv, "1/cm3", ".1e")
show("Auger coefficient", C_auger, "cm6/s", ".1e")
show("Defect lifetime", life * 1e6, "us", ".1f")
show("Electron mobility", mob_e, "cm2/Vs", ".0f")
show("Hole mobility", mob_h, "cm2/Vs", ".0f")
show("Carrier density, radiative mirror cell", dens_rad, "1/cm3", ".2e")
show("Band-edge absorption factor, radiative", inv_rad, "", ".3f")
show("Quasi-Fermi drop estimate, radiative mirror cell", 1e3 * drop, "mV")
show("Voc mirror with nonradiative loss", 1e3 * Vr_m, "mV")
show("Voc substrate with nonradiative loss", 1e3 * Vr_s, "mV")
show("Penalty with nonradiative loss", 1e3 * (Vr_m - Vr_s), "mV")
show("Carrier density, lossy mirror cell", dens_real, "1/cm3", ".2e")
show("Band-edge absorption factor, lossy", inv_real, "", ".3f")
show("Auger share, lossy mirror cell",
     100 * auger_current(Vr_m) / Jsc, "%", ".1f")
show("Defect share, lossy mirror cell",
     100 * defect_current(Vr_m) / Jsc, "%", ".1f")
show("Emission share, lossy mirror cell",
     100 * photon_current(Eg, T, Vr_m) / Jsc, "%", ".1f")
print("all assertions hold")
```

Printed output:

```
Index of cell: 3.50
Cell temperature: 300 K
Thermal voltage kT/q: 25.852 mV
Gap: 0.74 eV
Emitter temperature: 1500 K
Absorber thickness: 3.0 um
Escape-cone half angle: 16.60 deg
Thick-cell loss ratio 1+n^2: 13.25
IDEAL PENALTY: 66.80 mV
Monte Carlo front loss, mirror, tau=8: 0.980
Monte Carlo total loss, substrate, tau=8: 13.272
Monte Carlo penalty, tau=8: 67.35 mV
Monte Carlo standard error: 0.27 mV
Photocurrent density: 5.166 A/cm2
Dark emission current J0, mirror: 8.901e-11 A/cm2
Dark emission current, substrate: 1.179e-09 A/cm2
Voc mirror, Boltzmann: 640.73 mV
Voc substrate, Boltzmann: 573.93 mV
Relative voltage loss: 10.4 %
Voc mirror, Bose: 640.46 mV
Voc substrate, Bose: 573.91 mV
Penalty, Bose: 66.55 mV
Penalty, Bose, gap 1.1 eV: 66.79 mV
Penalty, Bose, emitter 1000 K: 66.79 mV
Penalty, Bose, cell 330 K: 73.24 mV
Penalty at mirror-cell efficiency 0.1: 20.68 mV
Absorption coefficient 0.1 eV above gap: 10000 1/cm
Optical thickness kT above gap: 1.53
Finite-cell photocurrent, mirror: 5.026 A/cm2
Finite-cell photocurrent, substrate: 4.697 A/cm2
Penalty, finite absorption: 69.29 mV
Penalty, absorption halved: 73.69 mV
Substrate index, InP-like: 3.20
Penalty, InP-like index step: 61.98 mV
Bare-front hemispherical transmittance: 0.676
Penalty, bare front: 76.29 mV
Loss factor of 95% mirror cell: 1.6125
Penalty relative to 95% mirror: 54.45 mV
Conduction-band density of states: 2.0e+17 1/cm3
Valence-band density of states: 8.0e+18 1/cm3
Auger coefficient: 1.0e-28 cm6/s
Defect lifetime: 10.0 us
Electron mobility: 8000 cm2/Vs
Hole mobility: 200 cm2/Vs
Carrier density, radiative mirror cell: 1.60e+17 1/cm3
Band-edge absorption factor, radiative: 0.466
Quasi-Fermi drop estimate, radiative mirror cell: 0.31 mV
Voc mirror with nonradiative loss: 606.71 mV
Voc substrate with nonradiative loss: 570.29 mV
Penalty with nonradiative loss: 36.41 mV
Carrier density, lossy mirror cell: 8.87e+16 1/cm3
Band-edge absorption factor, lossy: 0.648
Auger share, lossy mirror cell: 64.9 %
Defect share, lossy mirror cell: 8.2 %
Emission share, lossy mirror cell: 26.9 %
all assertions hold
```
